# Mg₃N₂ and the formation energy of Mg on Ga in GaN

## Problem

A magnesium atom on a gallium site, Mg$_{\rm Ga}$, is an acceptor in GaN. Its formation energy depends on the chemical potentials of the atoms exchanged, and these cannot be chosen freely: too much magnesium produces a second phase.

Let $\mu_i$ be the change in the energy of the reservoir of species $i$ when one atom is added to it, so that taking one atom out changes that energy by $-\mu_i$, and let $E_i$ be its energy per atom in the elemental reference: Ga metal, Mg metal, or half an N₂ molecule. Write $\mu_i=E_i+\Delta\mu_i$. Let $h>0$ and $H>0$ be the energies released when one formula unit of GaN and of Mg₃N₂, respectively, forms from these references.

(a) Find the range of $\Delta\mu_{\rm N}$ in which GaN is stable.

(b) Show that Mg₃N₂ sets an upper bound on $\Delta\mu_{\rm Mg}$. When is this bound at least as strict as that from Mg metal over the whole range?

(c) Hold magnesium at the Mg₃N₂ bound. How does the formation energy of Mg$_{\rm Ga}$ vary between the gallium-rich and nitrogen-rich limits?

(d) Evaluate the results for $h=1.5$ eV, $H=4.5$ eV and the elemental energies $E_{\rm Ga}=-3.0$ eV, $E_{\rm N}=-8.0$ eV, $E_{\rm Mg}=-1.5$ eV. The neutral supercell with the defect lies 2.5 eV above the perfect one. These are round model parameters, not data for the real compounds.

Assume phases of fixed composition and defects so dilute that they do not interact. Energies are static until temperature is introduced in part (d).

## Hints

1. GaN that is present and in equilibrium can grow or dissolve by one formula unit at no cost. What equation does this give?
2. A phase that is absent must not gain energy by growing. Write the energy change when one formula unit of Mg₃N₂ forms from atoms supplied by the reservoirs.
3. To compare two upper bounds over an interval, look for the point where the nitride bound is weakest.
4. Making Mg$_{\rm Ga}$ returns one Ga atom to its reservoir and takes one Mg atom from its own. Both potentials change along the path between the two limits.

## Full solution

### (a) The stability window of GaN

The energy of one formula unit of GaN is $E_{\rm Ga}+E_{\rm N}-h$, by the definition of $h$. Growing GaN by one unit adds this energy and removes $\mu_{\rm Ga}+\mu_{\rm N}$ from the reservoirs. In equilibrium the total change is zero, so the two are equal:

$$
E_{\rm Ga}+E_{\rm N}-h=\mu_{\rm Ga}+\mu_{\rm N}
=E_{\rm Ga}+E_{\rm N}+\Delta\mu_{\rm Ga}+\Delta\mu_{\rm N}.
$$

The elemental energies cancel, leaving

$$
\Delta\mu_{\rm Ga}+\Delta\mu_{\rm N}=-h. \tag{1}
$$

Gallium metal must not grow at the expense of the reservoir. Moving one atom from the reservoir into the metal changes the energy by $E_{\rm Ga}-\mu_{\rm Ga}=-\Delta\mu_{\rm Ga}$, which must not be negative. Hence $\Delta\mu_{\rm Ga}\le 0$. The same argument for N₂ gives $\Delta\mu_{\rm N}\le 0$.

Equation (1) turns the gallium condition into $-h-\Delta\mu_{\rm N}\le 0$, that is, $\Delta\mu_{\rm N}\ge -h$. Therefore

$$
-h\le\Delta\mu_{\rm N}\le 0. \tag{2}
$$

The lower end is the gallium-rich limit, where $\Delta\mu_{\rm Ga}=0$ and GaN coexists with Ga metal. The upper end is the nitrogen-rich limit, where $\Delta\mu_{\rm Ga}=-h$ and GaN coexists with N₂.

### (b) The bound from Mg₃N₂

One formula unit of Mg₃N₂ has energy $3E_{\rm Mg}+2E_{\rm N}-H$. Forming it from the reservoirs changes the energy by

$$
\begin{aligned}
\Delta E&=(3E_{\rm Mg}+2E_{\rm N}-H)-3\mu_{\rm Mg}-2\mu_{\rm N}\\
&=-H-3\Delta\mu_{\rm Mg}-2\Delta\mu_{\rm N}.
\end{aligned}
$$

If $\Delta E<0$, Mg₃N₂ grows, and GaN with this magnesium supply is not in equilibrium. The requirement $\Delta E\ge 0$ gives $3\Delta\mu_{\rm Mg}\le -H-2\Delta\mu_{\rm N}$, so

$$
\Delta\mu_{\rm Mg}\le -\frac{H+2\Delta\mu_{\rm N}}{3}. \tag{3}
$$

This is the required bound. Equality means that Mg₃N₂ can coexist with GaN, provided no other phase is more favourable. The bound concerns equilibrium: slow nucleation of the nitride may allow a supersaturated crystal, to which (3) does not apply.

At the two ends of window (2), the bound becomes

$$
\Delta\mu_{\rm Mg}\le
\begin{cases}
-(H-2h)/3, & \text{gallium-rich},\\
-H/3, & \text{nitrogen-rich}.
\end{cases} \tag{4}
$$

Abundant nitrogen makes the nitride easier to form, so less magnesium can be offered before it appears.

Magnesium metal sets its own bound, $\Delta\mu_{\rm Mg}\le 0$. The nitride bound is at least as strict at a given $\Delta\mu_{\rm N}$ when its right-hand side is not positive:

$$
-\frac{H+2\Delta\mu_{\rm N}}{3}\le 0
\quad\Longleftrightarrow\quad H\ge -2\Delta\mu_{\rm N}.
$$

In the window, $-2\Delta\mu_{\rm N}$ is largest at the gallium-rich end, where it equals $2h$. The inequality therefore holds throughout the window if and only if

$$
H\ge 2h. \tag{5}
$$

This condition can be read from the reaction

$$
3\,\mathrm{Mg}+2\,\mathrm{GaN}\rightarrow \mathrm{Mg_3N_2}+2\,\mathrm{Ga}.
$$

Breaking up two units of GaN costs $2h$ and forming Mg₃N₂ returns $H$, so the reaction energy is $2h-H$. Condition (5) says that magnesium metal can take nitrogen from GaN without an energy cost. For the real compounds, $h$ is roughly 1 to 2 eV and $H$ roughly 5 eV, so the condition is met.

Other phases can still be stricter. Take the intermetallic Mg₂Ga₅, and let it release $g$ per formula unit on forming from the metals. It stays absent if $2\Delta\mu_{\rm Mg}+5\Delta\mu_{\rm Ga}\le -g$, or

$$
\Delta\mu_{\rm Mg}\le -\frac{g}{2}-\frac{5}{2}\Delta\mu_{\rm Ga}.
$$

For comparison, insert $\Delta\mu_{\rm N}=-h-\Delta\mu_{\rm Ga}$ in (3):

$$
\Delta\mu_{\rm Mg}\le -\frac{H-2h}{3}+\frac{2}{3}\Delta\mu_{\rm Ga}. \tag{6}
$$

As $\Delta\mu_{\rm Ga}$ falls from zero, the intermetallic bound rises and the nitride bound falls. If the intermetallic is to be stricter anywhere, it must be so at the gallium-rich end, which requires $g/2>(H-2h)/3$. A complete calculation for a real material has to check all such competing phases. Adding phases can tighten the limit on magnesium but cannot remove the necessary condition (3).

### (c) The formation energy

For charge $q$, the formation energy is

$$
E_f=E_{\rm def}^{(q)}-E_{\rm bulk}+\mu_{\rm Ga}-\mu_{\rm Mg}
+q(E_v+E_F)+E_{\rm corr}.
$$

Here $E_{\rm def}^{(q)}$ and $E_{\rm bulk}$ are the energies of the supercell with and without the defect, $E_v$ is the valence-band edge, $E_F$ is the Fermi level measured from that edge, and $E_{\rm corr}$ removes the finite-size error of a charged cell. The sign of $\mu_{\rm Ga}$ is positive because a Ga atom is returned to its reservoir; that of $\mu_{\rm Mg}$ is negative because a Mg atom is taken out.

Collect everything that does not depend on $\Delta\mu_i$ in

$$
D_q=E_{\rm def}^{(q)}-E_{\rm bulk}+E_{\rm Ga}-E_{\rm Mg}
+q(E_v+E_F)+E_{\rm corr}.
$$

Then

$$
E_f=D_q+\Delta\mu_{\rm Ga}-\Delta\mu_{\rm Mg}. \tag{7}
$$

Since $\Delta\mu_{\rm Mg}$ enters with a minus sign, its highest allowed value gives the lowest formation energy. Let (5) hold and let Mg₃N₂ be the limiting phase. Inserting (6) as an equality gives

$$
\begin{aligned}
E_f&=D_q+\Delta\mu_{\rm Ga}
-\left[-\frac{H-2h}{3}+\frac{2}{3}\Delta\mu_{\rm Ga}\right]\\
&=D_q+\frac{H-2h}{3}+\frac{1}{3}\Delta\mu_{\rm Ga}. \tag{8}
\end{aligned}
$$

The variation is linear with slope $1/3$. From the gallium-rich to the nitrogen-rich limit, $\Delta\mu_{\rm Ga}$ changes from $0$ to $-h$. At fixed charge and Fermi level,

$$
E_f^{\text{N-rich}}-E_f^{\text{Ga-rich}}=-\frac{h}{3}. \tag{9}
$$

Nitrogen-rich conditions favour Mg$_{\rm Ga}$, but less than the change in the gallium potential alone suggests. Returning the Ga atom becomes cheaper by $h$. At the same time the magnesium limit drops by $2h/3$, which makes the Mg atom more expensive by that amount. The sum is $-h+2h/3=-h/3$.

The factor $1/3$ also follows from counting nitrogen. With Mg₃N₂ as the magnesium source and GaN as the destination of the removed Ga atom, the exchange is

$$
\mathrm{Ga_{Ga}}+\tfrac13\mathrm{Mg_3N_2}+\tfrac13\mathrm{N}
\rightarrow \mathrm{Mg_{Ga}}+\mathrm{GaN}.
$$

Here Ga$_{\rm Ga}$ is a gallium atom on its own site. The nitride supplies $2/3$ of a nitrogen atom per Mg atom, while the new GaN unit needs one. The missing third comes from the nitrogen reservoir, so raising $\Delta\mu_{\rm N}$ by $h$ lowers the formation energy by $h/3$.

If $\Delta\mu_{\rm Mg}$ were instead held at one value allowed throughout the window, (7) would give a change of $-h$. This describes a different experiment, in which the magnesium supply is not readjusted to its solubility limit.

For a charged defect, (9) needs a fixed Fermi level. If charge neutrality shifts $E_F$ by $\delta E_F$ between the limits, the change is $-h/3+q\,\delta E_F$.

### (d) Numbers

For the neutral defect, with no finite-size charge correction,

$$
D_0=2.5+(-3.0)-(-1.5)=1.0\ \text{eV}.
$$

Condition (5) holds, since $4.5>2\times1.5=3.0$. The reaction of magnesium metal with GaN has energy $3.0-4.5=-1.5$ eV.

At the gallium-rich limit, $\Delta\mu_{\rm Ga}=0$ and $\Delta\mu_{\rm N}=-1.5$ eV, so

$$
\begin{aligned}
\Delta\mu_{\rm Mg}^{\max}&=-\frac{4.5-3.0}{3}=-0.5\ \text{eV},\\
E_f&=1.0+0-(-0.5)=1.5\ \text{eV}.
\end{aligned}
$$

At the midpoint, $\Delta\mu_{\rm Ga}=\Delta\mu_{\rm N}=-0.75$ eV, so

$$
\begin{aligned}
\Delta\mu_{\rm Mg}^{\max}&=-\frac{4.5-1.5}{3}=-1.0\ \text{eV},\\
E_f&=1.0-0.75+1.0=1.25\ \text{eV}.
\end{aligned}
$$

At the nitrogen-rich limit, $\Delta\mu_{\rm Ga}=-1.5$ eV and $\Delta\mu_{\rm N}=0$, so

$$
\begin{aligned}
\Delta\mu_{\rm Mg}^{\max}&=-\frac{4.5}{3}=-1.5\ \text{eV},\\
E_f&=1.0-1.5+1.5=1.0\ \text{eV}.
\end{aligned}
$$

The total change is $1.0-1.5=-0.5$ eV, or $-48.2$ kJ/mol, in agreement with $-h/3$. With $\Delta\mu_{\rm Mg}$ fixed at $-1.5$ eV, the formation energy would fall from 2.5 to 1.0 eV, a change of $-1.5$ eV.

To see what this means for concentrations, let the parameters now stand for free energies at $T=1300$ K, with N₂ at a fixed reference pressure. This is a model choice: for real GaN at such temperatures the entropy of N₂ gas lowers the free-energy value of $h$ at 1 bar by roughly 1.5 eV, to near zero or below it. Window (2) then nearly or entirely closes unless the nitrogen pressure is raised, so the numbers below illustrate the formula and are not a prediction. Each Ga site is either unchanged, with statistical weight 1, or holds a neutral Mg$_{\rm Ga}$, with weight $w=e^{-E_f/kT}$. A possible degeneracy factor has been set to one. The occupied fraction is

$$
c=\frac{w}{1+w}\approx e^{-E_f/kT}\qquad (w\ll1).
$$

With $kT=0.112$ eV, the fractions are about $1.5\times10^{-6}$ in the gallium-rich limit and $1.3\times10^{-4}$ in the nitrogen-rich limit, both dilute. Their ratio is

$$
\frac{c^{\text{N-rich}}}{c^{\text{Ga-rich}}}\approx e^{h/(3kT)}\approx 87.
$$

A common degeneracy factor would cancel from this ratio in the dilute regime. The ratio refers to neutral Mg$_{\rm Ga}$, not to the total magnesium content or the hole density, both of which also depend on charged defects.

The numerical check checks the potentials and formation energies by distributing atoms among the phases so that the total energy is lowest, then adding or exchanging single atoms.

## Variation 1: a weakly bound magnesium nitride

**Question.** Let $H<2h$, with only the elements and the two binary nitrides competing. How does the formation energy change between the limits if magnesium is held at its highest allowed potential?

**Solution.** Both magnesium bounds must now be kept:

$$
\Delta\mu_{\rm Mg}^{\max}
=\min\left[0,\,-\frac{H+2\Delta\mu_{\rm N}}{3}\right].
$$

They cross at $\Delta\mu_{\rm N}=-H/2$, which lies inside the window because $H/2<h$. On the gallium-rich side of the crossing, Mg metal is the limiting phase and $E_f=D_q+\Delta\mu_{\rm Ga}$, with slope 1. On the nitrogen-rich side, Mg₃N₂ limits magnesium and the slope is $1/3$, as in (8).

The end values are

$$
\begin{aligned}
E_f^{\text{Ga-rich}}&=D_q+0-0=D_q,\\
E_f^{\text{N-rich}}&=D_q-h-\left(-\frac{H}{3}\right)=D_q-h+\frac{H}{3}.
\end{aligned}
$$

The change is therefore $-h+H/3$. At $H=2h$ it becomes $-h/3$ and joins result (9) continuously.

For $h=1.5$ eV and $H=2.1$ eV, the crossing is at $\Delta\mu_{\rm N}=-1.05$ eV and the change is $-1.5+0.7=-0.8$ eV. Using $-h/3$ here would give $-0.5$ eV, because it would assume a magnesium potential above that of the metal near the gallium-rich end.

## Variation 2: a stable ternary nitride

**Question.** Return to $H\ge2h$. Suppose that Mg₃GaN₃ forms from Mg₃N₂ and GaN with a release of $\delta>0$ per formula unit, and that no further phase intervenes. What happens to the magnesium limit and to the difference (9)?

**Solution.** Formation from the elements releases $H+h+\delta$. The ternary phase therefore stays absent if

$$
3\Delta\mu_{\rm Mg}+\Delta\mu_{\rm Ga}+3\Delta\mu_{\rm N}
\le -(H+h+\delta).
$$

By (1), $\Delta\mu_{\rm Ga}+3\Delta\mu_{\rm N}=-h+2\Delta\mu_{\rm N}$. The terms $-h$ on the two sides cancel, and

$$
\Delta\mu_{\rm Mg}\le-\frac{H+\delta+2\Delta\mu_{\rm N}}{3}.
$$

This is bound (3) lowered by $\delta/3$ at every point of the window. The Mg₃N₂ bound remains true but is no longer the strictest. By (7), the formation energy at the new limit rises by $\delta/3$ everywhere, so the difference between the two ends remains $-h/3$.

With the parameters of part (d) and $\delta=0.3$ eV, the magnesium limits become $-0.6$ eV (gallium-rich) and $-1.6$ eV (nitrogen-rich). The neutral formation energies rise by 0.1 eV, to 1.6 and 1.1 eV, and their difference is still $-0.5$ eV.

## Computed results

```
Input h, energy released forming GaN: 1.5000 eV
Input H, energy released forming Mg3N2: 4.5000 eV
Input Ga energy per atom: -3.0000 eV
Input N energy per atom: -8.0000 eV
Input Mg energy per atom: -1.5000 eV
Input supercell energy difference: 2.5000 eV
D, defect energy at elemental references: 1.0000 eV
Energy of 3Mg + 2GaN -> Mg3N2 + 2Ga: -1.5000 eV
Ga-rich d_Ga: 0.0000 eV
Ga-rich d_N: -1.5000 eV
Ga-rich highest d_Mg: -0.5000 eV
Ga-rich Mg-on-Ga formation energy: 1.5000 eV
Midpoint d_Ga: -0.7500 eV
Midpoint d_N: -0.7500 eV
Midpoint highest d_Mg: -1.0000 eV
Midpoint Mg-on-Ga formation energy: 1.2500 eV
N-rich d_Ga: -1.5000 eV
N-rich d_N: 0.0000 eV
N-rich highest d_Mg: -1.5000 eV
N-rich Mg-on-Ga formation energy: 1.0000 eV
Change of formation energy, N-rich minus Ga-rich: -0.5000 eV
Same change: -48.2427 kJ/mol
Fixed d_Mg used for contrast: -1.5000 eV
Fixed d_Mg, Ga-rich formation energy: 2.5000 eV
Fixed d_Mg, N-rich formation energy: 1.0000 eV
Fixed d_Mg, change: -1.5000 eV
Weak-nitride case, H: 2.1000 eV
Weak-nitride case, d_N where Mg metal takes over: -1.0500 eV
Weak-nitride case, change: -0.8000 eV
Ternary case, extra stability delta: 0.3000 eV
Ternary case, Ga-rich highest d_Mg: -0.6000 eV
Ternary case, N-rich highest d_Mg: -1.6000 eV
Ternary case, change: -0.5000 eV
Intermetallic case, harmless g: 0.6000 eV
Intermetallic case, limiting g: 1.6000 eV
Intermetallic case, Ga-rich highest d_Mg at limiting g: -0.8000 eV
Temperature: 1300.0000 K
kT: 0.1120 eV
Neutral site fraction, Ga-rich: 1.531e-06 (no unit)
Neutral site fraction, N-rich: 1.328e-04 (no unit)
Dilute concentration ratio, N-rich/Ga-rich: 86.8 (no unit)
```
